# Choosing the Gaussian filter length in phonon interpolation of polar crystals

## What dimensions fix

The interaction tensor of two point dipoles in a dielectric is homogeneous of degree $-3$ in their separation and contains no length of its own. In a crystal with cell volume $\Omega$, Born charges of size $Z$ and dielectric constant $\varepsilon$, its lattice sum therefore has the scale $Z^2/(\varepsilon\Omega)$ in atomic units, an energy per length squared.

A Gaussian filter brings in one length, $\ell$. A grid of $N\times N\times N$ phonon wave vectors brings in another, the edge $L=Na$ of the supercell it represents, where $a$ is the cell edge. An interpolation error caused by the filter must then have the form

$$
\delta D=\frac{Z^2}{\varepsilon\Omega}\;\mathcal E\!\left(\frac{L}{2\ell},\,\frac aL,\,\mathbf qL\right).
$$

Dimensions cannot say how fast $\mathcal E$ falls. The analysis below gives a bound whose decay is governed by $e^{-(L/2\ell)^2}$; symmetry can make the error itself fall faster. "The filter length fits within the supercell" is thus too weak a rule: at $\ell=L/2$ this factor is still $1/e$.

## What the setting controls

Density functional perturbation theory gives the dynamical matrix on the grid. With masses removed it is

$$
D_{\kappa\alpha,\kappa'\beta}(\mathbf q)=\sum_{\mathbf R}C_{\kappa\alpha,\kappa'\beta}(\mathbf R)\,e^{i\mathbf q\cdot\mathbf R},
$$

where $\mathbf R$ is a lattice vector, $\kappa$ an atom at $\boldsymbol\tau_\kappa$ and $\alpha$ a direction. The pair separation is $\mathbf d=\mathbf R+\boldsymbol\tau$ with $\boldsymbol\tau=\boldsymbol\tau_{\kappa'}-\boldsymbol\tau_\kappa$.

In a polar insulator $C$ decays as $d^{-3}$, too slowly for Fourier interpolation. One subtracts a model matrix $L(\mathbf q)$ of the dipole interaction (not to be confused with the supercell edge $L$), interpolates the remainder $S=D-L$, and adds $L$ back at the wanted $\mathbf q$. The setting is the width of the Gaussian in $L$, which is summed in reciprocal space alone.

I assume that $C=C_{\rm loc}+C_{\rm dip}$, that $C_{\rm loc}$ fits inside the supercell, and that the Born charges and the dielectric tensor $\boldsymbol\varepsilon$ are those that govern $C_{\rm dip}$.

## The filtered sum

**Dipole interaction.** The screened potential of a unit charge obeys $(\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K)\,\hat\phi=4\pi$. Substituting $\mathbf K=\boldsymbol\varepsilon^{-1/2}\mathbf p$ turns the inverse transform into the ordinary Coulomb one, with Jacobian $1/\sqrt{\det\boldsymbol\varepsilon}$:

$$
\phi(\mathbf d)=\frac{1}{\sqrt{\det\boldsymbol\varepsilon}\,\Delta},\qquad \Delta^2=\mathbf d\cdot\boldsymbol\varepsilon^{-1}\cdot\mathbf d .
$$

Dipoles $\mathbf p$ at $\mathbf x$ and $\mathbf p'$ at $\mathbf x'$ have energy $(\mathbf p\cdot\nabla_{x})(\mathbf p'\cdot\nabla_{x'})\phi(\mathbf x'-\mathbf x)=-\mathbf p\cdot\nabla\nabla\phi\cdot\mathbf p'$. The minus sign comes from $\nabla_x=-\nabla_d$. A displacement $\mathbf u$ creates the dipole $p_\alpha=\sum_\beta Z_{\kappa,\alpha\beta}u_\beta$, so $C_{\rm dip}=-Z_\kappa^{T}(\nabla\nabla\phi)Z_{\kappa'}$.

**Filter.** Multiply $\hat\phi$ by $\exp(-\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K/4\Lambda^2)$. In the scaled variable, with $r=\Delta$, the angular integral leaves

$$
\frac{2}{\pi r}I(r),\qquad I(r)=\int_0^\infty\frac{\sin pr}{p}\,e^{-p^2/4\Lambda^2}dp .
$$

Since $I'(r)=\int_0^\infty\cos(pr)\,e^{-p^2/4\Lambda^2}dp=\sqrt\pi\,\Lambda e^{-\Lambda^2r^2}$ and $I(0)=0$, we have $I=(\pi/2)\,\mathrm{erf}(\Lambda r)$. The filter therefore makes the split

$$
\frac1\Delta=\frac{\mathrm{erf}(\Lambda\Delta)}{\Delta}+\frac{\mathrm{erfc}(\Lambda\Delta)}{\Delta},
$$

and keeps the first part.

**Lattice sum.** Write the kept part as a Fourier integral over $\mathbf k$. Then $-\nabla\nabla$ gives $+\mathbf k\mathbf k$, and

$$
\sum_{\mathbf R}e^{i(\mathbf k+\mathbf q)\cdot\mathbf R}=\frac{(2\pi)^3}{\Omega}\sum_{\mathbf G}\delta(\mathbf k+\mathbf q+\mathbf G)
$$

sets $\mathbf k=-\mathbf K$ with $\mathbf K=\mathbf q+\mathbf G$. The result is

$$
L_{\kappa\alpha,\kappa'\beta}(\mathbf q)=\frac{4\pi}{\Omega}\sum_{\mathbf K}\frac{(\mathbf KZ_\kappa)_\alpha(\mathbf KZ_{\kappa'})_\beta}{\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K}\,e^{-\mathbf K\cdot\boldsymbol\varepsilon\cdot\mathbf K/4\Lambda^2}e^{-i\mathbf K\cdot\boldsymbol\tau}.
$$

Adding a reciprocal lattice vector to $\mathbf q$ only relabels the terms, so $L$ is periodic.

## Where the omitted part goes

The reciprocal sum includes an atom acting on itself at $\mathbf d=0$. From $\mathrm{erf}(x)=(2/\sqrt\pi)(x-x^3/3+\dots)$,

$$
\frac{\mathrm{erf}(\Lambda\Delta)}{\Delta}=\frac{2\Lambda}{\sqrt\pi}-\frac{2\Lambda^3}{3\sqrt\pi}\Delta^2+\dots,
$$

and $\nabla\nabla\Delta^2=2\boldsymbol\varepsilon^{-1}$. The self term is therefore

$$
L_{\rm self}=Z_\kappa^T\,\frac{4\Lambda^3\boldsymbol\varepsilon^{-1}}{3\sqrt{\pi\det\boldsymbol\varepsilon}}\,Z_\kappa .
$$

Let $O(\mathbf q)$ be the lattice sum of the omitted erfc tensors, and $A$ the on-site constant that makes the dipole forces vanish under a rigid translation. Then

$$
S(\mathbf q)=D_{\rm loc}(\mathbf q)+O(\mathbf q)-L_{\rm self}+A .
$$

Nothing has been lost: the omitted part sits in $S$. The last two terms do not depend on $\mathbf q$, so they belong to $\mathbf R=0$ on the same atom and are interpolated without error for any filter. Only the range of $O$ matters.

For isotropic $\varepsilon$ define $\ell=\sqrt\varepsilon/\Lambda$. Then $\Lambda\Delta=d/\ell$ and the omitted potential is $g=\mathrm{erfc}(d/\ell)/(\varepsilon d)$. Differentiating,

$$
-\frac{g'}{d}=\frac1\varepsilon\left[\frac{\mathrm{erfc}(d/\ell)}{d^3}+\frac{2e^{-d^2/\ell^2}}{\sqrt\pi\,\ell d^2}\right],
$$

$$
-g''=-\frac1\varepsilon\left[\frac{2\,\mathrm{erfc}(d/\ell)}{d^3}+\frac{4}{\sqrt\pi\,\ell}\left(\frac1{d^2}+\frac1{\ell^2}\right)e^{-d^2/\ell^2}\right].
$$

These are the transverse and longitudinal components of $-\nabla\nabla g$. For $d\ll\ell$ they return to the bare $1/d^3$ and $-2/d^3$, over $\varepsilon$. For $d\gg\ell$ the longitudinal one dominates and tends to $-4e^{-d^2/\ell^2}/(\sqrt\pi\,\varepsilon\ell^3)$.

**The zone centre.** As $\mathbf q\to0$ the term $\mathbf K=\mathbf q$ of $L$ tends to a value that depends on the direction of $\mathbf q$. This is the macroscopic field term that separates longitudinal (LO) from transverse (TO) optical modes. The sum $O$ converges absolutely and is continuous, so $D$ and $L$ share the whole jump and $S$ has none. At $\mathbf q=0$ one uses the matrix calculated without macroscopic field and drops $\mathbf K=0$ from $L$; both sides then lose the same term.

## The interpolation error

The discrete transform of $S$ folds together constants that differ by supercell vectors $N\mathbf M$, with $\mathbf M$ a lattice vector:

$$
S_N(\mathbf R)=\frac1{N^3}\sum_{\mathbf q\in\rm grid}S(\mathbf q)e^{-i\mathbf q\cdot\mathbf R}=\sum_{\mathbf M}S(\mathbf R+N\mathbf M),
$$

because the grid sum of $e^{i\mathbf q\cdot(\mathbf R'-\mathbf R)}$ is $N^3$ when $\mathbf R'-\mathbf R$ is a supercell vector and zero otherwise. Each folded constant is assigned to the image with the shortest pair distance, and shared equally if several tie. Let $P(\mathbf R,\mathbf q)$ be the mean of $e^{i\mathbf q\cdot\mathbf R'}$ over these nearest images. Since $P$ is the same for all members of a folded set,

$$
D-D_{\rm int}=\sum_{\mathbf R}S(\mathbf R)\left[e^{i\mathbf q\cdot\mathbf R}-P(\mathbf R,\mathbf q)\right].
$$

Three results follow.

1. On grid points $e^{i\mathbf q\cdot N\mathbf M}=1$, so the bracket vanishes. Agreement on the grid says nothing about the filter.
2. If $\mathbf d$ lies strictly inside the Wigner–Seitz cell of the supercell, it is its own nearest image and contributes no error. This removes $C_{\rm loc}$, by assumption, and the on-site terms.
3. The bracket is at most 2 in modulus, so each matrix element obeys $|\delta D|\le2\sum_{\rm outside}|C_{\rm om}|$, where $C_{\rm om}$ are the omitted constants and pairs on the cell faces count as outside.

To estimate the bound for a cubic supercell, replace the sum by an integral with one site per $\Omega$, keep the large-distance tensor, and start at the inscribed sphere $d=L/2$. With $X=L/2\ell$,

$$
\frac{2Z^2}{\Omega}\int_{L/2}^\infty4\pi d^2\,\frac{4e^{-d^2/\ell^2}}{\sqrt\pi\,\varepsilon\ell^3}\,dd
=\frac{Z^2}{\varepsilon\Omega}\,32\sqrt\pi\int_X^\infty x^2e^{-x^2}dx
\simeq\frac{Z^2}{\varepsilon\Omega}\,16\sqrt\pi\,Xe^{-X^2},
$$

the last step for $X\gg1$. The factor $\ell^{-3}$ has cancelled against the number of sites, which gives the scale found from dimensions. The exponential is the reliable part; the prefactor is crude and has lost the dependence on $a/L$. With many sites per filter length, only the regions beyond two faces of the cube matter for a diagonal element, and the same integral over them gives $8\sqrt\pi\,e^{-X^2}/X$, smaller by $2X^2$. With few sites and even $N$, the two like pairs at the centres of these faces alone give $8X^2/(\pi N^3)$ times the sphere estimate, which exceeds 1 on small grids.

## Choosing the length

**Upper limit.** To bring the exponential factor to $\delta$, take

$$
\ell\le\frac{L/2}{\sqrt{\ln(1/\delta)}} .
$$

For $L=16$ Å and $\delta=10^{-6}$ this gives $\ell=2.15$ Å (4.07 bohr). Here $\delta$ is the exponential alone; the prefactor depends on $N$ as well as $X$ and is best taken from the sum over outside pairs itself.

**Lower limit.** A cutoff $x_c$ on the filter exponent keeps $K<2\sqrt{x_c}/\ell$. The number of vectors is roughly

$$
\frac{\Omega}{(2\pi)^3}\,\frac{4\pi}{3}\left(\frac{2\sqrt{x_c}}{\ell}\right)^3=\frac{4\Omega x_c^{3/2}}{3\pi^2\ell^3}.
$$

A shorter $\ell$ thus costs more terms, and the self term to be subtracted and restored also grows as $\ell^{-3}$. The cutoff should select on $\mathbf K=\mathbf q+\mathbf G$, not on $\mathbf G$, so that periodicity survives.

**Anisotropic crystals.** Along a principal axis $n$ the filter length is $\sqrt{\varepsilon_n}/\Lambda$. At fixed $\Lambda$ a larger dielectric constant means a longer omitted tail. For a face of the Wigner–Seitz cell with unit normal $\hat{\mathbf n}$ at distance $h$, the Cauchy–Schwarz inequality gives $h^2=(\hat{\mathbf n}\cdot\mathbf d)^2\le(\hat{\mathbf n}\cdot\boldsymbol\varepsilon\cdot\hat{\mathbf n})\,\Delta^2$. The exponent on that face is thus at least

$$
\Lambda^2\Delta^2\ge\frac{\Lambda^2h^2}{\hat{\mathbf n}\cdot\boldsymbol\varepsilon\cdot\hat{\mathbf n}} .
$$

Choose $\Lambda$ from the face where the right side is smallest.

**What the filter cannot cure.** Quadrupole and higher long-range terms, errors in $Z$ or $\boldsymbol\varepsilon$, and local constants that exceed the supercell all leave tails in $S$ that do not depend on $\ell$. This gives a practical check: shorten $\ell$ at fixed $N$ until off-grid frequencies stop changing. Any later change with $N$ has another source.

## A model crystal

Take a CsCl-type crystal with $a=4$ Å, $Z=\pm2$, $\varepsilon=4$ and masses 40 and 80 u. The first-neighbour springs are 4.0 (longitudinal) and 0.5 (transverse) eV/Å$^2$; the second-neighbour springs are 2.0 and 0.2 eV/Å$^2$. These are round model parameters, and the dipoles are the only long-range force. With $e^2/4\pi\epsilon_0=14.40$ eV Å, the macroscopic field term is

$$
W=\frac{4\pi\times14.40\times2^2}{4\times4^3}=2.827\ \text{eV/Å}^2 .
$$

The springs give the optical displacement a stiffness $\tfrac83(4.0+2\times0.5)=13.333$ eV/Å$^2$. For isotropic $\varepsilon$ the dipole tensor is traceless, and cubic symmetry makes its direction-independent part isotropic. The dipoles therefore add $-W/3$ to TO and $+2W/3$ to LO. The ratio of squared frequencies is $15.218/12.391=1.228$, which matches the computed 44.07 and 48.84 meV.

**Absorption.** Let $N=4$, so $L/2=8$ Å, and $\ell=3$ Å. The first neighbour is at $d=3.464$ Å, with $d^2/\ell^2=4/3$. The charges have opposite signs, so the omitted longitudinal constant is positive:

$$
\frac{14.40\times4}{4}\left[\frac{2\,\mathrm{erfc}(1.155)}{3.464^3}+\frac{4}{3\sqrt\pi}\left(\frac1{12}+\frac19\right)e^{-4/3}\right]=0.626\ \text{eV/Å}^2 .
$$

The spring contributes $-4.000$, and the constant extracted from the grid is $-3.374$ eV/Å$^2$, their sum. On site, $A=0$ in this crystal, because the like and unlike dipole sums at $\mathbf q=0$ are $-W/3$ and $+W/3$ and cancel. The springs give 18.133 and the self term removes

$$
\frac{14.40\times4\times4}{3\sqrt\pi\times4\times27}=0.401\ \text{eV/Å}^2,
$$

leaving the extracted 17.732 eV/Å$^2$. The "short-range constants" thus depend on the filter and should not be read as bond stiffnesses.

**Errors between grid points.** The largest errors over 15 off-grid wave vectors, for $N=4$, are:

| $\ell$ (Å) | $L/2\ell$ | error in $D$ (eV/Å$^2$) | bound (eV/Å$^2$) | frequency error (meV) |
|---|---|---|---|---|
| 2 | 4.00 | $2.1\times10^{-8}$ | $2.2\times10^{-6}$ | $6.6\times10^{-8}$ |
| 3 | 2.67 | $5.7\times10^{-4}$ | $8.5\times10^{-3}$ | $1.6\times10^{-3}$ |
| 4 | 2.00 | 0.017 | 0.15 | 0.049 |
| 8 | 1.00 | 0.45 | 2.0 | 1.1 |

These are sampled maxima: over the whole zone the matrix errors are larger, by about 8% for $\ell\le4$ Å and up to 0.55 eV/Å$^2$ for $\ell=8$ Å, while the frequency errors grow by about 2% at most. At $\ell=3$ Å the sampled matrix error is $5.8\times10^{-6}$ hartree/bohr$^2$. For $\ell=2$ Å the integral estimate of the bound gives $0.225\times16\sqrt\pi\times4\times1.13\times10^{-7}=2.9\times10^{-6}$ eV/Å$^2$, of the same order as the computed bound. The agreement is partly accidental. The two pairs $(\pm2a,0,0)$ supply most of the bound, about $1.8\times10^{-6}$ eV/Å$^2$ with the large-distance tensor, and their ratio $8X^2/(\pi N^3)$ to the estimate happens to be 0.64 for $N=4$, $X=4$; for $N=2$ at the same $X$ it would be 5.

The actual error there is a hundred times smaller than the bound, and symmetry explains it. The nearest outside pairs, $\mathbf d=(\pm2a,0,0)$ and its equivalents, join like atoms and have equal constants $C$. They fold to $2C$ with mean phase $\cos2q_xa$, and $C(e^{2iq_xa}+e^{-2iq_xa})-2C\cos2q_xa=0$. The first surviving terms come from the $xy$ element at $(\pm2a,\pm a,0)$, which changes sign under reflection in $x$. They sum to $-4C_{xy}\sin(2q_xa)\sin(q_ya)$ and carry $e^{-5a^2/\ell^2}=e^{-20}$ instead of $e^{-16}$. With the large-distance tensor, $4|C_{xy}|\approx1.3\times10^{-8}$ eV/Å$^2$; the pairs $(\pm a,\pm2a,0)$ add a similar term, which accounts for the size found. Where an unlike pair lies close to a face this gain may be absent, so the rule above keeps the exponent $(L/2\ell)^2$.

**Cause of the error.** The errors in $D$ agree with the explicit aliasing sum over omitted tensors, computed in real space. Restoring the omitted part at $\ell=8$ Å reduces the error from 0.45 to about $10^{-13}$ eV/Å$^2$. Enlarging the supercell at fixed $\ell=4$ Å also works: for $N=2,4,6$ the error is 0.46, 0.017 and $7.5\times10^{-5}$ eV/Å$^2$.

**The limit of no subtraction.** As $\ell\to\infty$, $L$ vanishes at every $\mathbf q\ne0$ and plain Fourier interpolation returns. At $\mathbf q=(1/8,0,0)\,2\pi/a$, halfway to the first grid point, the highest mode then lies at 46.21 meV instead of 49.11 meV. The filter with $\ell=8$ Å gives 48.55 meV, and with $\ell=3$ Å the error is at most 0.0002 meV.

**Cost.** With $x_c=20$, the count at $\mathbf q=0$ is 92 vectors for $\ell=2$ Å, against 97 from the volume estimate, and 26 for $\ell=3$ Å. For $\ell=6$ Å it is zero, because the cutoff $2\sqrt{20}/6=1.49$ Å$^{-1}$ lies below the shortest reciprocal vector, $2\pi/4=1.57$ Å$^{-1}$. At $\ell=3$ Å, this cutoff changes $L$ by at most $1.3\times10^{-8}$ eV/Å$^2$ at the sampled points, far below the aliasing error.

## Consequence for thermodynamics

The harmonic free energy of a mode is $F=\tfrac12\hbar\omega+k_BT\ln(1-e^{-\hbar\omega/k_BT})$. Its derivative is $\partial F/\partial\omega=\hbar(n+\tfrac12)$, with $n$ the Bose occupation, so to first order

$$
\delta F=\left(n+\tfrac12\right)\hbar\,\delta\omega .
$$

At zero temperature a frequency error of $1.6\times10^{-3}$ meV, the largest sampled at $\ell=3$ Å, changes the energy of that mode by $8\times10^{-4}$ meV. At high temperature the factor becomes $k_BT/\hbar\omega$, and soft modes weigh most. A thermal sum over the original grid alone is unaffected by $\ell$; the choice matters once the sum uses interpolated points. The numerical output below lists the remaining values.

## Values computed for the example and the checks

```
cubic edge a = 4.0 angstrom; dielectric constant = 4.0
Born charges = +2.0, -2.0 e; masses = 40, 80 u
first-neighbour springs long, trans = 4.0, 0.5 eV/angstrom^2
second-neighbour springs long, trans = 2.0, 0.2 eV/angstrom^2
e^2/(4 pi eps0) = 14.3996 eV angstrom
main grid n = 4; L = 16.0 angstrom; L/2 = 8.0 angstrom
number of off-grid test wave vectors = 15
direct-sum check, relative difference = 8.7e-08
Main grid; D errors and bounds in eV/angstrom^2, frequency errors in meV
ell = 2 angstrom: L/(2 ell) = 4.000, exp factor = 1.13e-07
  max D error = 2.10e-08, bound = 2.21e-06, max freq error = 6.63e-08, K vectors = 92
ell = 3 angstrom: L/(2 ell) = 2.667, exp factor = 8.16e-04
  max D error = 5.66e-04, bound = 8.54e-03, max freq error = 1.61e-03, K vectors = 26
ell = 4 angstrom: L/(2 ell) = 2.000, exp factor = 1.83e-02
  max D error = 1.73e-02, bound = 1.48e-01, max freq error = 4.90e-02, K vectors = 18
ell = 6 angstrom: L/(2 ell) = 1.333, exp factor = 1.69e-01
  max D error = 1.89e-01, bound = 9.99e-01, max freq error = 4.73e-01, K vectors = 0
ell = 8 angstrom: L/(2 ell) = 1.000, exp factor = 3.68e-01
  max D error = 4.45e-01, bound = 1.97e+00, max freq error = 1.13e+00, K vectors = 0
no dipole subtraction: max D error = 1.847 eV/angstrom^2
no dipole subtraction: max freq error = 2.905 meV
ell = 8 angstrom, omitted part restored: max D error = 1.1e-13 eV/angstrom^2
ell = 8 angstrom, on grid points: max D error = 2.2e-13 eV/angstrom^2
Highest frequency at q = (1/8,0,0) 2 pi/a, in meV
  exact model = 49.1118; no subtraction = 46.2072
  filtered: ell 2 angstrom = 49.1118; ell 3 angstrom = 49.1117; ell 4 angstrom = 49.1080; ell 6 angstrom = 48.9764; ell 8 angstrom = 48.5511
Fixed ell = 4 angstrom, varying grid
  n = 2: L/(2 ell) = 1.0, max D error = 4.59e-01 eV/angstrom^2, max freq error = 6.89e-01 meV
  n = 4: L/(2 ell) = 2.0, max D error = 1.73e-02 eV/angstrom^2, max freq error = 4.90e-02 meV
  n = 6: L/(2 ell) = 3.0, max D error = 7.48e-05 eV/angstrom^2, max freq error = 1.72e-04 meV
Absorption at ell = 3 angstrom, in eV/angstrom^2
  bond longitudinal: local = -4.000000, omitted = 0.626195, extracted = -3.373805
  on-site xx: local = 18.133333, minus self = -0.401192, extracted = 17.732142
zone-centre jump of D_xx = 2.8274 eV/angstrom^2
largest change of remainder at |q| = 1e-5/angstrom: 4.3e-04 eV/angstrom^2
zone-centre TO, LO = 44.0720, 48.8421 meV
K cutoff exponent 20, ell = 3 angstrom: max change of sum = 1.3e-08 eV/angstrom^2
ell for exp factor 1e-06 = 2.152 angstrom = 4.067 bohr
max D error at ell = 3 angstrom = 5.66e-04 eV/angstrom^2 = 5.83e-06 hartree/bohr^2
```
